**Needle nucleation: without a core energy, the barrier collapses unless the radius is limited**

The program studies a conducting prolate needle of half-length a and waist radius b in a dielectric of permittivity eps under a field E, with interface tension sigma and bulk cost dmu per volume. It asserts that the fixed-voltage energy agrees with a field integral for a sphere, and that the spheroid's potential, charge, tip field and area agree with direct numerical sums. It maximizes the full energy over length and asserts that the barrier and its slopes approach the thin-needle formulas at small radius. In the example the barrier falls from 2.56 eV at b = 0.3 nm to 0.00082 eV at b = 0.001 nm. A scan of aspect ratios from 1 to 100,000 finds a steadily falling barrier, hence no prolate critical nucleus on that grid. With b held at or above 0.3 nm, the program asserts that the lowest crossing of the critical length lies at the smallest radius sampled. An added core energy per length, with a core length of 0.1 nm, keeps the barrier at or above 0.94 eV, but the minimum lies at b = 0.007 nm, far below atomic size. The output also sizes neglected effects, including an ideal field of 96 MV/cm at the spheroid's tip, whose curvature radius is only 0.04 nm, and a transverse confinement energy of 2.45 eV.

## Numerical verification

```python
"""
Result under test: a conducting needle nucleating in a dielectric has a barrier
that tends to zero when its radius may shrink without limit; a smallest radius
keeps the barrier above zero.
Symbols (SI inside the program):
  a, b   half-length along the field and waist radius of a prolate spheroid
  n      depolarization factor;  Lam = ln(2a/b) - 1
  F      sigma*area + dmu*volume - eps*E^2*volume/(2n)
  sigma  interface tension; dmu bulk cost per volume; eps permittivity; E field
  core   length delta giving an extra energy pi^2*sigma*delta per unit of a
The barrier at fixed b is the maximum of F over a.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import jn_zeros, zeta

pi = np.pi
nm = 1e-9
q_e = const.e
MV_cm = 1e8
eps_r = 25.0
eps = eps_r * const.epsilon_0
FIELD = 3.0 * MV_cm
SIGMA = 0.1
DMU = 1e7
film = 10 * nm
b_min = 0.3 * nm


def depolarization(a, b):
    e2 = (a - b) * (a + b) / a**2
    e = np.sqrt(e2)
    if e < 1e-2:
        return (b / a)**2 * (1/3 + e2/5 + e2**2/7)
    log_part = 2 * np.log((1 + e) * a / b) - 2 * e
    return (b / a)**2 * log_part / (2 * e**3)


def area(a, b):
    e = np.sqrt((a - b) * (a + b)) / a
    ratio = 1 + e**2 / 6 if e < 1e-4 else np.arcsin(e) / e
    return 2 * pi * b**2 + 2 * pi * a * b * ratio


def volume(a, b):
    return 4 * pi / 3 * a * b**2


def field_gain(a, b, E=FIELD):
    return eps * E**2 * volume(a, b) / (2 * depolarization(a, b))


def free_energy(a, b, E=FIELD, sigma=SIGMA, dmu=DMU, core=0.0):
    return (sigma * area(a, b) + dmu * volume(a, b)
            + pi**2 * sigma * core * a - field_gain(a, b, E))


def barrier(b, E=FIELD, sigma=SIGMA, dmu=DMU, core=0.0):
    """Direct maximization over length; returns (a at top, barrier)."""
    scale = pi * sigma / (2 * eps * E**2)
    top = b + 20 * np.sqrt(scale * (b + core))
    res = minimize_scalar(
        lambda x: -free_energy(np.exp(x), b, E, sigma, dmu, core) / q_e,
        bounds=(np.log(b), np.log(top)), method="bounded",
        options={"xatol": 1e-10})
    return np.exp(res.x), -res.fun * q_e


def slender_barrier(b):
    """Thin-needle formulas; returns (a, Lam, barrier)."""
    g = SIGMA + 4 * DMU * b / (3 * pi)
    lam = 3.0
    for _ in range(200):
        a = np.sqrt(3 * pi * g * b * lam**2
                    / (2 * eps * FIELD**2 * (3 * lam - 1)))
        lam = np.log(2 * a / b) - 1
    return a, lam, pi**2 * g * a * b * (2 * lam - 1) / (3 * lam - 1)


def half_charge(a, b):
    dipole = eps * volume(a, b) * FIELD / depolarization(a, b)
    return 3 * dipole / (4 * a)


# Energy at fixed voltage, from the field integral around a conducting sphere
# of radius 1 inside a distant electrode of radius B (eps = E = 1).
B = 20.0
amp = 1 / (1 - B**-3)
U = 0.5 * amp**2 * quad(lambda r: r**2 * (
    4*pi/3 * (1 + 2/r**3)**2 + 8*pi/3 * (1 - 1/r**3)**2), 1, B,
    epsabs=1e-9, epsrel=1e-12)[0]
U_empty = 0.5 * 4 * pi / 3 * B**3
energy_from_fields = -(U - U_empty)   # battery work is twice the field energy
energy_from_dipole = -0.5 * volume(1., 1.) / depolarization(1., 1.)
assert abs(energy_from_fields / energy_from_dipole - 1) < 1e-3  # finite B

# Spheroid electrostatics by summing Coulomb fields of a focal line charge.
a0, b0 = 3.0, 1.0
focus = np.sqrt(a0**2 - b0**2)
dip = volume(a0, b0) / depolarization(a0, b0)
x, wx = np.polynomial.legendre.leggauss(800)
src = focus * x
charge = focus * wx * 3 * dip / (2 * focus**3) * src
u, wu = np.polynomial.legendre.leggauss(60)
theta = pi / 4 * (u + 1)
z, r = a0 * np.cos(theta), b0 * np.sin(theta)
dz = z[:, None] - src
dist = np.sqrt(r[:, None]**2 + dz**2)
potential = -z + (charge / dist).sum(axis=1) / (4 * pi)
assert np.max(np.abs(potential)) < 1e-9
Ez = 1 + (charge * dz / dist**3).sum(axis=1) / (4 * pi)
Er = (charge * r[:, None] / dist**3).sum(axis=1) / (4 * pi)
norm = np.sqrt((r / b0**2)**2 + (z / a0**2)**2)
En = (Er * r / b0**2 + Ez * z / a0**2) / norm
arc = np.sqrt((a0 * np.sin(theta))**2 + (b0 * np.cos(theta))**2)
upper_charge = np.sum(pi / 4 * wu * 2 * pi * r * arc * En)
assert abs(upper_charge / (3 * dip / (4 * a0)) - 1) < 1e-8
tip = 1 + np.sum(charge / (a0 - src)**2) / (4 * pi)
assert abs(tip * depolarization(a0, b0) - 1) < 1e-8
area_numeric = 2 * np.sum(pi / 4 * wu * 2 * pi * r * arc)
assert abs(area_numeric / area(a0, b0) - 1) < 1e-9

# Thinning at fixed length: surface and gain have different logarithmic slopes.
a_crit, W_min = barrier(b_min)
thin = 1e-4 * nm
step = 1.01
surface_slope = np.log(area(a_crit, thin*step)
                       / area(a_crit, thin/step)) / (2*np.log(step))
gain_slope = np.log(field_gain(a_crit, thin*step)
                    / field_gain(a_crit, thin/step)) / (2*np.log(step))
lam_thin = np.log(2 * a_crit / thin) - 1
assert abs(surface_slope - 1) < 1e-5
assert abs(gain_slope * lam_thin - 1) < 1e-4
assert free_energy(a_crit, thin) < 0

# Barrier at fixed radius: direct maximum against thin-needle formulas.
radii = np.array([0.3, 0.1, 0.03, 0.01, 0.001]) * nm
direct = [barrier(b) for b in radii]
thin_law = [slender_barrier(b) for b in radii]
errors = [abs(s[2] / d[1] - 1) for s, d in zip(thin_law, direct)]
assert errors[-1] < 2e-3 and errors[-1] < errors[0]
assert abs(thin_law[-1][0] / direct[-1][0] - 1) < 2e-3
assert all(d2[1] < d1[1] for d1, d2 in zip(direct, direct[1:]))
b_small = radii[-1]
lam_small = thin_law[-1][1]
radius_slope = np.log(barrier(b_small*step)[1]
                      / barrier(b_small/step)[1]) / (2*np.log(step))
field_slope = np.log(barrier(b_small, E=FIELD*step)[1]
                     / barrier(b_small, E=FIELD/step)[1]) / (2*np.log(step))
assert abs(radius_slope - (3*lam_small-2)/(2*lam_small-1)) < 2e-3
assert abs(field_slope + 2*lam_small/(2*lam_small-1)) < 2e-3
tiny_barrier = barrier(1e-6 * nm)[1]
assert 0 < tiny_barrier < 1e-6 * W_min
g_small = SIGMA + 4 * DMU * b_small / (3 * pi)
charge_law = (pi**2 * g_small * b_small / (2 * FIELD)
              * 3 * lam_small / (3 * lam_small - 1))
assert abs(half_charge(direct[-1][0], b_small) / charge_law - 1) < 2e-3


# Growth at fixed aspect ratio: look for a stationary prolate nucleus.
def aspect_barrier(k):
    aa, bb = k**(2/3), k**(-1/3)
    shape = area(aa, bb) / volume(aa, bb)**(2/3)
    drive = eps * FIELD**2 / (2 * depolarization(aa, bb)) - DMU
    return 4 * SIGMA**3 * shape**3 / (27 * drive**2)


scan = minimize_scalar(lambda y: -free_energy(5*np.exp(y)*nm, np.exp(y)*nm)/q_e,
                       bounds=(-6, 3), method="bounded")
assert abs(-scan.fun * q_e / aspect_barrier(5.) - 1) < 1e-6
aspects = np.geomspace(1, 1e5, 2000)
aspect_values = np.array([aspect_barrier(k) for k in aspects])
assert np.all(np.diff(aspect_values) < 0)

# With a smallest radius, the crossing of a = a_crit is cheapest at b_min.
widths = np.linspace(b_min, a_crit, 1000)
crossing = np.array([free_energy(a_crit, b) for b in widths])
assert np.argmin(crossing) == 0
assert 2 * a_crit < film

# A core energy per length gives an optimum, tested by nested optimization.
delta = 0.1 * nm
core_opt = minimize_scalar(
    lambda y: barrier(np.exp(y)*nm, core=delta)[1] / q_e,
    bounds=(np.log(1e-4), np.log(0.3)), method="bounded",
    options={"xatol": 1e-6})
b_core = np.exp(core_opt.x) * nm
a_core, W_core = barrier(b_core, core=delta)
lam_core = np.log(2 * a_core / b_core) - 1
assert abs(b_core * (3 * lam_core - 2) / delta - 1) < 0.03  # finite b/a, dmu
assert barrier(b_core / 10, core=delta)[1] > W_core
assert barrier(b_core * 10, core=delta)[1] > W_core

# Radii at which the barrier equals kT and the half charge equals one electron.
kT300 = const.k * 300
kT358 = const.k * 358
b_thermal = np.exp(brentq(lambda y: np.log(barrier(np.exp(y)*nm)[1] / kT300),
                          np.log(1e-4), np.log(0.3))) * nm
b_electron = np.exp(brentq(
    lambda y: half_charge(barrier(np.exp(y)*nm)[0], np.exp(y)*nm) / q_e - 1,
    np.log(1e-3), np.log(0.3))) * nm

# Sizes of neglected effects at the restricted critical needle.
n_crit = depolarization(a_crit, b_min)
tip_field = FIELD / n_crit
image_fraction = zeta(3) * volume(a_crit, b_min) / (n_crit * pi * film**3)
confinement = const.hbar**2 * jn_zeros(0, 1)[0]**2 / (2*const.m_e*b_min**2)
base_energy = pi * b_min**2 * SIGMA
offset = 2.0 * q_e
f_crit = np.sqrt(a_crit**2 - b_min**2)


def axial_log(zz):
    xi = zz / f_crit
    return np.log((xi + 1) / (xi - 1)) - 2 / xi


def decay(zz):
    drop = q_e * FIELD * zz * (1 - axial_log(zz) / axial_log(a_crit))
    return np.sqrt(2 * const.m_e * max(offset - drop, 0.0)) / const.hbar


tunnel_exponent = 2 * nm * quad(lambda t: decay(t * nm),
                                a_crit / nm, film / (2 * nm), limit=200)[0]
sphere_drive = 1.5 * eps * FIELD**2 - DMU
sphere_radius = 2 * SIGMA / sphere_drive

print(f"Inputs: eps_r = {eps_r:.0f}, field = {FIELD/MV_cm:.1f} MV/cm, "
      f"film = {film/nm:.0f} nm")
print(f"Inputs: sigma = {SIGMA:.2f} J/m2, dmu = {DMU:.1e} J/m3, "
      f"b_min = {b_min/nm:.2f} nm")
print(f"eps E^2 = {eps*FIELD**2:.3e} J/m3")
print(f"Fixed half-length a = {a_crit/nm:.3f} nm; energies in eV:")
print("b (nm)   surface    bulk       field gain  F")
for b in np.array([0.3, 0.1, 0.03, 0.01, 0.001]) * nm:
    print(f"{b/nm:<7.3f}  {SIGMA*area(a_crit,b)/q_e:.5f}    "
          f"{DMU*volume(a_crit,b)/q_e:.3e}  "
          f"{field_gain(a_crit,b)/q_e:.5f}     "
          f"{free_energy(a_crit,b)/q_e:+.5f}")
print("Barrier at fixed radius (W direct, W thin-needle formula):")
print("b (nm)   a* (nm)  Lam     W (eV)      W thin (eV)  half charge (e)")
for b, d, s in zip(radii, direct, thin_law):
    print(f"{b/nm:<7.3f}  {d[0]/nm:.4f}   {s[1]:.3f}   {d[1]/q_e:.4e}  "
          f"{s[2]/q_e:.4e}   {half_charge(d[0],b)/q_e:.4f}")
print(f"Barrier at b = 1e-6 nm: {tiny_barrier/q_e:.3e} eV")
print(f"At b = 0.001 nm: dlnW/dlnb = {radius_slope:.4f}, "
      f"dlnW/dlnE = {field_slope:.4f}")
print(f"Sphere: critical radius = {sphere_radius/nm:.2f} nm, "
      f"barrier = {aspect_barrier(1.)/q_e:.1f} eV")
for k in (10., 100., 1000.):
    print(f"Barrier at fixed aspect a/b = {k:.0f}: "
          f"{aspect_barrier(k)/q_e:.4e} eV")
print(f"Restricted barrier = {W_min/q_e:.3f} eV = {W_min:.3e} J")
print(f"Restricted barrier / kT: {W_min/kT300:.1f} at 300 K, "
      f"{W_min/kT358:.1f} at 358 K")
print(f"Electrode-anchored half needle: {W_min/(2*q_e):.3f} eV, "
      f"{W_min/(2*kT300):.1f} kT at 300 K")
print(f"Thermal energy at 300 K = {kT300/q_e:.5f} eV")
print(f"Radius where barrier = kT at 300 K: {b_thermal/nm:.4f} nm")
print(f"Radius where half charge = one electron: {b_electron/nm:.4f} nm")
print(f"Core length delta = {delta/nm:.2f} nm: optimum b = "
      f"{b_core/nm:.4f} nm, a = {a_core/nm:.3f} nm")
print(f"Core-model Lam = {lam_core:.3f}, barrier = {W_core/q_e:.3f} eV")
print(f"Neglected: electrode-image field / applied = "
      f"{100*image_fraction:.2f} percent (point dipole)")
print(f"Neglected: ideal tip field = {tip_field/MV_cm:.1f} MV/cm, "
      f"tip curvature radius = {b_min**2/a_crit/nm:.4f} nm")
print(f"Neglected: WKB exponent to electrode = {tunnel_exponent:.1f} "
      f"(rough {offset/q_e:.0f} eV offset, free mass)")
print(f"Neglected: transverse confinement = {confinement/q_e:.2f} eV "
      "(hard wall, free mass)")
print(f"Neglected: base-interface energy scale = {base_energy/q_e:.3f} eV")
print(f"Restricted barrier with sigma doubled = "
      f"{barrier(b_min, sigma=2*SIGMA)[1]/q_e:.3f} eV")
print(f"Restricted barrier with dmu ten times larger = "
      f"{barrier(b_min, dmu=10*DMU)[1]/q_e:.3f} eV")
print("every check passed")
```

Output:

```
Inputs: eps_r = 25, field = 3.0 MV/cm, film = 10 nm
Inputs: sigma = 0.10 J/m2, dmu = 1.0e+07 J/m3, b_min = 0.30 nm
eps E^2 = 1.992e+07 J/m3
Fixed half-length a = 2.252 nm; energies in eV:
b (nm)   surface    bulk       field gain  F
0.300    4.19567    5.300e-02  1.69062     +2.55804
0.100    1.38881    5.889e-03  1.05655     +0.33815
0.030    0.41628    5.300e-04  0.74158     -0.32476
0.010    0.13875    5.889e-05  0.58230     -0.44349
0.001    0.01387    5.889e-07  0.40144     -0.38756
Barrier at fixed radius (W direct, W thin-needle formula):
b (nm)   a* (nm)  Lam     W (eV)      W thin (eV)  half charge (e)
0.300    2.2524   1.711   2.5580e+00  2.4743e+00   3.7530
0.100    1.4825   2.390   5.6656e-01  5.6200e-01   1.1889
0.030    0.9073   3.102   1.0539e-01  1.0519e-01   0.3449
0.010    0.5687   3.734   2.2231e-02  2.2219e-02   0.1127
0.001    0.2059   5.021   8.1566e-04  8.1563e-04   0.0110
Barrier at b = 1e-6 nm: 3.407e-08 eV
At b = 0.001 nm: dlnW/dlnb = 1.4448, dlnW/dlnE = -1.1105
Sphere: critical radius = 10.06 nm, barrier = 264.5 eV
Barrier at fixed aspect a/b = 10: 2.2200e+00 eV
Barrier at fixed aspect a/b = 100: 9.4466e-03 eV
Barrier at fixed aspect a/b = 1000: 2.2249e-05 eV
Restricted barrier = 2.558 eV = 4.098e-19 J
Restricted barrier / kT: 98.9 at 300 K, 82.9 at 358 K
Electrode-anchored half needle: 1.279 eV, 49.5 kT at 300 K
Thermal energy at 300 K = 0.02585 eV
Radius where barrier = kT at 300 K: 0.0111 nm
Radius where half charge = one electron: 0.0846 nm
Core length delta = 0.10 nm: optimum b = 0.0070 nm, a = 2.214 nm
Core-model Lam = 5.456, barrier = 0.941 eV
Neglected: electrode-image field / applied = 1.04 percent (point dipole)
Neglected: ideal tip field = 96.1 MV/cm, tip curvature radius = 0.0400 nm
Neglected: WKB exponent to electrode = 28.0 (rough 2 eV offset, free mass)
Neglected: transverse confinement = 2.45 eV (hard wall, free mass)
Neglected: base-interface energy scale = 0.176 eV
Restricted barrier with sigma doubled = 7.931 eV
Restricted barrier with dmu ten times larger = 3.052 eV
every check passed
```
